# Debugging a numerical check: Fractional charge transfer between separated fragments: parabolic against piecewise-linear energies

```python
# Result under test: two fragments M and L at infinite separation.
# q = mean number of electrons moved from M to L; I, A = ionisation energy, affinity.
# Exact energy: q*(I_M-A_L) for 0<=q<=1 and |q|*(I_L-A_M) for -1<=q<=0,
# hence neutral fragments if and only if I_M > A_L and I_L > A_M.
# Parabolas through cation, neutral and anion give instead
# q* = (chi_L-chi_M)/(eta_M+eta_L), chi=(I+A)/2, eta=I-A,
# and the exact neutrality conditions are equivalent to |q*| < 1/2.
# Example: M = Cd, L = F. Energies in eV unless a name ends in _ha.
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog, minimize_scalar, brentq
from pyscf import gto, scf, dft, cc

HARTREE = const.physical_constants["Hartree energy in eV"][0]
K_B = const.k / const.e
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm


def parabola_transfer(i_m, a_m, i_l, a_l):
    """Closed formulas for the minimum of the summed parabolas."""
    dchi = (i_l + a_l - i_m - a_m) / 2
    eta = i_m - a_m + i_l - a_l
    return dchi / eta, -dchi**2 / (2 * eta)


def parabola_numeric(i_m, a_m, i_l, a_l):
    """Interpolate integer energies and minimise the sum numerically."""
    p_m = np.polyfit([-1, 0, 1], [i_m, 0, -a_m], 2)
    p_l = np.polyfit([-1, 0, 1], [i_l, 0, -a_l], 2)
    res = minimize_scalar(lambda q: np.polyval(p_m, -q) + np.polyval(p_l, q))
    return res.x, res.fun, p_m


def hull_energy(joint, q):
    """Lowest mean energy over weights of integer charge states at fixed q."""
    k = np.arange(len(joint)) - len(joint) // 2
    res = linprog(joint, A_eq=np.array([np.ones(len(k)), k]),
                  b_eq=[1.0, q], bounds=(0, None), method="highs")
    assert res.success
    return res.fun


# ---- general statements on random convex fragments ----
rng = np.random.default_rng(4)
n_samples, n_neutral = 300, 0
for sample in range(n_samples):
    aff = rng.uniform(0, 8, 2)
    ion = aff + rng.uniform(0.5, 10, 2)
    ion2 = ion + rng.uniform(0.5, 10, 2)
    aff2 = aff - rng.uniform(0.5, 10, 2)
    # fragment energies for -2..2 added electrons
    e_m, e_l = [np.array([ion[j] + ion2[j], ion[j], 0.0, -aff[j],
                          -aff[j] - aff2[j]]) for j in (0, 1)]
    joint = e_m[::-1] + e_l
    neutral = int(np.argmin(joint)) == 2
    n_neutral += neutral
    assert neutral == (ion[0] > aff[1] and ion[1] > aff[0])
    q_num, depth_num, p_m = parabola_numeric(ion[0], aff[0], ion[1], aff[1])
    q_formula, depth_formula = parabola_transfer(ion[0], aff[0], ion[1], aff[1])
    assert abs(q_num - q_formula) < 1e-5
    assert abs(depth_num - depth_formula) < 1e-8
    assert neutral == (abs(q_num) < 0.5)
    x = rng.uniform(0, 1)
    sag = np.polyval(p_m, -x) - x * ion[0]
    assert abs(sag + (ion[0] - aff[0]) * x * (1 - x) / 2) < 1e-9
    if sample < 40:
        q = rng.uniform(-1, 1)
        line = q * (ion[0] - aff[1]) if q > 0 else -q * (ion[1] - aff[0])
        assert abs(hull_energy(joint, q) - line) < 1e-6
assert 20 < n_neutral < n_samples - 20


# ---- integer energies of Cd and F from coupled cluster ----
def cc_energies(symbol, charge, spin, basis, ecp, frozen):
    mol = gto.M(atom=symbol + " 0 0 0", charge=charge, spin=spin,
                basis=basis, ecp=ecp, verbose=0)
    mf = scf.UHF(mol)
    mf.chkfile = None
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    solver = cc.UCCSD(mf, frozen=frozen)
    solver.kernel()
    assert solver.converged
    return np.array([solver.e_tot, solver.e_tot + solver.ccsd_t()]) * HARTREE


def cd_ionisation(basis):
    return (cc_energies("Cd", 1, 1, basis, basis, 4)
            - cc_energies("Cd", 0, 0, basis, basis, 4))


f_neutral = cc_energies("F", 0, 1, "aug-cc-pvtz", {}, 1)
aff_f_both = f_neutral - cc_energies("F", -1, 0, "aug-cc-pvtz", {}, 1)
ion_f = (cc_energies("F", 1, 2, "aug-cc-pvtz", {}, 1) - f_neutral)[1]
ion_cd_both = cd_ionisation("def2-tzvp")
ion_cd, aff_f = ion_cd_both[1], aff_f_both[1]
aff_f_small = (cc_energies("F", 0, 1, "aug-cc-pvdz", {}, 1)
               - cc_energies("F", -1, 0, "aug-cc-pvdz", {}, 1))[1]
margin_small = cd_ionisation("def2-svp")[1] - aff_f_small
margin_ccsd = ion_cd_both[0] - aff_f_both[0]

# An electron added to Cd drifts into the most diffuse functions, near zero energy.
diffuse = [[l, [a, 1.0]] for a in (0.01, 0.003, 0.001) for l in (0, 1)]
mol_diffuse = gto.M(atom="Cd 0 0 0", ecp="def2-tzvp", verbose=0,
                    basis={"Cd": gto.basis.load("def2-tzvp", "Cd") + diffuse})
mf_diffuse = scf.RHF(mol_diffuse)
mf_diffuse.chkfile = None
mf_diffuse.kernel()
assert mf_diffuse.converged
lumo_cd = mf_diffuse.mo_energy[mol_diffuse.nelectron // 2] * HARTREE
assert 0 < lumo_cd < 0.2
aff_cd = 0.0   # no bound anion: the extra electron leaves at no cost

margin = ion_cd - aff_f
margin_reverse = ion_f - aff_cd
assert margin > 0 and margin_reverse > 0
joint_example = np.array([margin_reverse, 0.0, margin])
q_quad, depth_quad = parabola_transfer(ion_cd, aff_cd, ion_f, aff_f)
exact_at_q_quad = hull_energy(joint_example, q_quad)
assert exact_at_q_quad > 0 > depth_quad


# ---- weak coupling between neutral pair and ion pair ----
def coupled_transfer(gap, t):
    vectors = np.linalg.eigh(np.array([[0.0, t], [t, gap]]))[1]
    return vectors[1, 0]**2


coupling = 0.1
q_coupled = coupled_transfer(margin, coupling)
assert abs(q_coupled / (coupling / margin)**2 - 1) < 0.01
assert coupled_transfer(margin, coupling / 10) < q_coupled / 90
assert abs(coupled_transfer(0.0, 1e-6) - 0.5) < 1e-9


# ---- PBE with fractional occupations, spherically averaged F 2p shell ----
mol_cd = gto.M(atom="Cd 0 0 0", basis="def2-tzvp", ecp="def2-tzvp", verbose=0)
mol_f = gto.M(atom="F 0 0 0", basis="aug-cc-pvtz", spin=1, verbose=0)
last_density, cache = {}, {}


def pbe_fragment(symbol, q):
    """Total energy and frontier minority-spin level after transfer q."""
    key = (symbol, round(float(q), 10))
    if key in cache:
        return cache[key]
    if symbol == "Cd":
        mol, n_alpha, beta = mol_cd, 10, [1.0] * 9 + [1.0 - q]
    else:
        mol, n_alpha, beta = mol_f, 5, [1.0, 1.0] + [(2.0 + q) / 3] * 3
    mf = dft.UKS(mol)
    mf.xc = "pbe"
    mf.chkfile = None
    mf.conv_tol = 1e-9
    mf.max_cycle = 100
    mf.grids.atom_grid = {symbol: (90, 110)}
    mf.grids.prune = None

    def occupations(mo_energy=None, mo_coeff=None):
        levels = mf.mo_energy if mo_energy is None else mo_energy
        occ = np.zeros(np.shape(levels))
        occ[0, :n_alpha] = 1.0
        occ[1, :len(beta)] = beta
        return occ

    mf.get_occ = occupations
    energy = mf.kernel(last_density.get(symbol))
    assert mf.converged
    last_density[symbol] = np.array(mf.make_rdm1())
    cache[key] = (energy * HARTREE, mf.mo_energy[1][len(beta) - 1] * HARTREE)
    return cache[key]


def level_difference(q):
    return pbe_fragment("Cd", q)[1] - pbe_fragment("F", q)[1]


def pbe_pair(q):
    return (pbe_fragment("Cd", q)[0] + pbe_fragment("F", q)[0]
            - pbe_fragment("Cd", 0.0)[0] - pbe_fragment("F", 0.0)[0])


cd_0, cd_half, cd_1 = [pbe_fragment("Cd", q) for q in (0.0, 0.5, 1.0)]
f_0, f_half, f_1 = [pbe_fragment("F", q) for q in (0.0, 0.5, 1.0)]
ion_cd_pbe, aff_f_pbe = cd_1[0] - cd_0[0], f_0[0] - f_1[0]
sag_cd = cd_half[0] - (cd_0[0] + cd_1[0]) / 2
sag_f = f_half[0] - (f_0[0] + f_1[0]) / 2
assert sag_cd < -0.1 and sag_f < -0.1
assert ion_cd_pbe > aff_f_pbe

q_pbe = brentq(level_difference, 0.0, 0.5, xtol=1e-4)
depth_pbe = pbe_pair(q_pbe)
level_pbe = pbe_fragment("F", q_pbe)[1]
# Independent road: the vertex of the total energy, without orbital levels.
step = 0.05
low, high = pbe_pair(q_pbe - step), pbe_pair(q_pbe + step)
assert low > depth_pbe and high > depth_pbe
q_vertex = q_pbe + step * (low - high) / (2 * (low + high - 2 * depth_pbe))
assert abs(q_vertex - q_pbe) < 0.005
assert q_pbe > 0.05 and depth_pbe < -0.05
# The parabola is only a model of the functional, so agreement is approximate.
assert abs(q_quad - q_pbe) < 0.1

# ---- effects outside the zero-temperature, infinite-distance model ----
temperature = 700.0
kt = K_B * temperature
crossing = COULOMB / margin
ion_pair_1nm = margin - COULOMB / 1.0
assert ion_pair_1nm > 0
# Term degeneracies: Cd 1, F 6, Cd+ 2, F- 1.
log_ion_pair = np.log10(2 / 6) - margin / (kt * np.log(10))
rate_factor = np.exp(-depth_pbe / kt)

print(f"Random pairs tested: {n_samples}, neutral: {n_neutral}")
print("CCSD(T): Cd def2-TZVP with core potential, F aug-cc-pVTZ")
print(f"I(Cd) = {ion_cd:.3f} eV")
print(f"A(Cd), unbound anion = {aff_cd:.3f} eV")
print(f"Cd lowest empty HF level, diffuse basis = {lumo_cd:.4f} eV")
print(f"I(F) = {ion_f:.3f} eV")
print(f"A(F) = {aff_f:.3f} eV")
print(f"Exact-rule margin I(Cd)-A(F) = {margin:.3f} eV")
print(f"Reverse margin I(F)-A(Cd) = {margin_reverse:.3f} eV")
print(f"chi(Cd) = {(ion_cd + aff_cd) / 2:.3f} eV")
print(f"chi(F) = {(ion_f + aff_f) / 2:.3f} eV")
print(f"eta(Cd) = {ion_cd - aff_cd:.3f} eV")
print(f"eta(F) = {ion_f - aff_f:.3f} eV")
print(f"Parabola: spurious transfer q* = {q_quad:.3f} electrons")
print(f"Parabola: spurious energy = {depth_quad:.3f} eV")
print(f"Piecewise-linear energy at that q* = {exact_at_q_quad:.3f} eV")
print(f"Parabola sag at half electron, Cd = {-(ion_cd - aff_cd) / 8:.3f} eV")
print(f"Parabola sag at half electron, F = {-(ion_f - aff_f) / 8:.3f} eV")
print("PBE with fractional spherical occupations, same bases")
print(f"PBE I(Cd) = {ion_cd_pbe:.3f} eV")
print(f"PBE A(F) = {aff_f_pbe:.3f} eV")
print(f"PBE Cd 5s level at q=0 = {cd_0[1]:.3f} eV")
print(f"PBE F minority 2p level at q=0 = {f_0[1]:.3f} eV")
print(f"PBE sag at half electron, Cd = {sag_cd:.3f} eV")
print(f"PBE sag at half electron, F = {sag_f:.3f} eV")
print(f"PBE transfer from level matching = {q_pbe:.3f} electrons")
print(f"PBE transfer from total energies = {q_vertex:.3f} electrons")
print(f"PBE common level at that transfer = {level_pbe:.3f} eV")
print(f"PBE spurious energy = {depth_pbe:.3f} eV")
print("Neglected effects")
print(f"Margin in smaller bases, CCSD(T) = {margin_small:.3f} eV")
print(f"Margin without triples, CCSD = {margin_ccsd:.3f} eV")
print(f"Coulomb crossing distance = {crossing:.3f} nm")
print(f"Ion-pair energy at 1 nm = {ion_pair_1nm:.3f} eV")
print(f"Coupling assumed = {coupling:.2f} eV")
print(f"Transfer caused by that coupling = {q_coupled:.2e} electrons")
print(f"Temperature = {temperature:.0f} K")
print(f"Thermal energy kT = {kt:.4f} eV")
print(f"log10 of thermal ion-pair to neutral ratio = {log_ion_pair:.1f}")
print(f"Boltzmann factor of PBE spurious energy = {rate_factor:.2e}")
print("verified")
```

It runs past its time limit of 60 s. Output so far:

```
Killed
```

Diagnosis: The program ran past the time limit before printing anything, so the output does not single out one slow part; the heaviest loads were nine coupled-cluster runs, mostly in large bases, and many PBE runs on a dense grid, possibly slowed further by several threads sharing one core. The program now uses one thread, five coupled-cluster runs in smaller bases, and PBE runs in those bases on a lighter grid with slightly looser convergence. The physical claims and assertion tolerances are unchanged, but 20 instead of 40 random cases test the convex hull, and the level-matching root is located to 0.001 instead of 0.0001 electrons. The Cd and F energies are less accurate in the smaller bases, so the program now estimates the basis effect on the neutral margin with MP2 in both basis sizes.

Diff:

```diff
@@ -6,10 +6,14 @@
 # q* = (chi_L-chi_M)/(eta_M+eta_L), chi=(I+A)/2, eta=I-A,
 # and the exact neutrality conditions are equivalent to |q*| < 1/2.
-# Example: M = Cd, L = F. Energies in eV unless a name ends in _ha.
+# Example: M = Cd, L = F. Energies in eV unless stated otherwise.
+import os
+for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
+    os.environ[variable] = "1"
 import numpy as np
 from scipy import constants as const
 from scipy.optimize import linprog, minimize_scalar, brentq
-from pyscf import gto, scf, dft, cc
-
+from pyscf import gto, scf, dft, cc, mp, lib
+
+lib.num_threads(1)
 HARTREE = const.physical_constants["Hartree energy in eV"][0]
 K_B = const.k / const.e
@@ -64,5 +68,5 @@
     sag = np.polyval(p_m, -x) - x * ion[0]
     assert abs(sag + (ion[0] - aff[0]) * x * (1 - x) / 2) < 1e-9
-    if sample < 40:
+    if sample < 20:
         q = rng.uniform(-1, 1)
         line = q * (ion[0] - aff[1]) if q > 0 else -q * (ion[1] - aff[0])
@@ -71,38 +75,40 @@
 
 
-# ---- integer energies of Cd and F from coupled cluster ----
-def cc_energies(symbol, charge, spin, basis, ecp, frozen):
+# ---- integer energies of Cd and F from correlated wavefunctions ----
+def atom_energies(symbol, charge, spin, basis, coupled_cluster=True):
+    """MP2 energy, followed by CCSD and CCSD(T) energies if requested."""
+    ecp, frozen = (basis, 4) if symbol == "Cd" else ({}, 1)
     mol = gto.M(atom=symbol + " 0 0 0", charge=charge, spin=spin,
                 basis=basis, ecp=ecp, verbose=0)
     mf = scf.UHF(mol)
     mf.chkfile = None
-    mf.conv_tol = 1e-10
     mf.kernel()
     assert mf.converged
-    solver = cc.UCCSD(mf, frozen=frozen)
-    solver.kernel()
-    assert solver.converged
-    return np.array([solver.e_tot, solver.e_tot + solver.ccsd_t()]) * HARTREE
-
-
-def cd_ionisation(basis):
-    return (cc_energies("Cd", 1, 1, basis, basis, 4)
-            - cc_energies("Cd", 0, 0, basis, basis, 4))
-
-
-f_neutral = cc_energies("F", 0, 1, "aug-cc-pvtz", {}, 1)
-aff_f_both = f_neutral - cc_energies("F", -1, 0, "aug-cc-pvtz", {}, 1)
-ion_f = (cc_energies("F", 1, 2, "aug-cc-pvtz", {}, 1) - f_neutral)[1]
-ion_cd_both = cd_ionisation("def2-tzvp")
-ion_cd, aff_f = ion_cd_both[1], aff_f_both[1]
-aff_f_small = (cc_energies("F", 0, 1, "aug-cc-pvdz", {}, 1)
-               - cc_energies("F", -1, 0, "aug-cc-pvdz", {}, 1))[1]
-margin_small = cd_ionisation("def2-svp")[1] - aff_f_small
-margin_ccsd = ion_cd_both[0] - aff_f_both[0]
+    energies = [mf.e_tot + float(mp.UMP2(mf, frozen=frozen).kernel()[0])]
+    if coupled_cluster:
+        solver = cc.UCCSD(mf, frozen=frozen)
+        solver.kernel()
+        assert solver.converged
+        energies += [solver.e_tot, solver.e_tot + solver.ccsd_t()]
+    return np.array(energies) * HARTREE
+
+
+BASIS_CD, BASIS_F = "def2-svp", "aug-cc-pvdz"
+f_neutral = atom_energies("F", 0, 1, BASIS_F)
+aff_f_all = f_neutral - atom_energies("F", -1, 0, BASIS_F)
+ion_f = (atom_energies("F", 1, 2, BASIS_F) - f_neutral)[2]
+ion_cd_all = (atom_energies("Cd", 1, 1, BASIS_CD)
+              - atom_energies("Cd", 0, 0, BASIS_CD))
+ion_cd, aff_f = ion_cd_all[2], aff_f_all[2]
+margin_mp2, margin_ccsd, margin = ion_cd_all - aff_f_all
+margin_mp2_large = (atom_energies("Cd", 1, 1, "def2-tzvp", False)
+                    - atom_energies("Cd", 0, 0, "def2-tzvp", False)
+                    - atom_energies("F", 0, 1, "aug-cc-pvtz", False)
+                    + atom_energies("F", -1, 0, "aug-cc-pvtz", False))[0]
 
 # An electron added to Cd drifts into the most diffuse functions, near zero energy.
 diffuse = [[l, [a, 1.0]] for a in (0.01, 0.003, 0.001) for l in (0, 1)]
-mol_diffuse = gto.M(atom="Cd 0 0 0", ecp="def2-tzvp", verbose=0,
-                    basis={"Cd": gto.basis.load("def2-tzvp", "Cd") + diffuse})
+mol_diffuse = gto.M(atom="Cd 0 0 0", ecp=BASIS_CD, verbose=0,
+                    basis={"Cd": gto.basis.load(BASIS_CD, "Cd") + diffuse})
 mf_diffuse = scf.RHF(mol_diffuse)
 mf_diffuse.chkfile = None
@@ -113,5 +119,4 @@
 aff_cd = 0.0   # no bound anion: the extra electron leaves at no cost
 
-margin = ion_cd - aff_f
 margin_reverse = ion_f - aff_cd
 assert margin > 0 and margin_reverse > 0
@@ -136,6 +141,6 @@
 
 # ---- PBE with fractional occupations, spherically averaged F 2p shell ----
-mol_cd = gto.M(atom="Cd 0 0 0", basis="def2-tzvp", ecp="def2-tzvp", verbose=0)
-mol_f = gto.M(atom="F 0 0 0", basis="aug-cc-pvtz", spin=1, verbose=0)
+mol_cd = gto.M(atom="Cd 0 0 0", basis=BASIS_CD, ecp=BASIS_CD, verbose=0)
+mol_f = gto.M(atom="F 0 0 0", basis=BASIS_F, spin=1, verbose=0)
 last_density, cache = {}, {}
 
@@ -153,7 +158,7 @@
     mf.xc = "pbe"
     mf.chkfile = None
-    mf.conv_tol = 1e-9
-    mf.max_cycle = 100
-    mf.grids.atom_grid = {symbol: (90, 110)}
+    mf.conv_tol = 1e-8
+    mf.max_cycle = 50
+    mf.grids.atom_grid = {symbol: (70, 50)}
     mf.grids.prune = None
 
@@ -190,5 +195,5 @@
 assert ion_cd_pbe > aff_f_pbe
 
-q_pbe = brentq(level_difference, 0.0, 0.5, xtol=1e-4)
+q_pbe = brentq(level_difference, 0.0, 0.5, xtol=1e-3)
 depth_pbe = pbe_pair(q_pbe)
 level_pbe = pbe_fragment("F", q_pbe)[1]
@@ -214,5 +219,5 @@
 
 print(f"Random pairs tested: {n_samples}, neutral: {n_neutral}")
-print("CCSD(T): Cd def2-TZVP with core potential, F aug-cc-pVTZ")
+print(f"CCSD(T): Cd {BASIS_CD} with core potential, F {BASIS_F}")
 print(f"I(Cd) = {ion_cd:.3f} eV")
 print(f"A(Cd), unbound anion = {aff_cd:.3f} eV")
@@ -240,9 +245,10 @@
 print(f"PBE transfer from level matching = {q_pbe:.3f} electrons")
 print(f"PBE transfer from total energies = {q_vertex:.3f} electrons")
-print(f"PBE common level at that transfer = {level_pbe:.3f} eV")
+print(f"PBE common level at that transfer = {level_pbe:.2f} eV")
 print(f"PBE spurious energy = {depth_pbe:.3f} eV")
 print("Neglected effects")
-print(f"Margin in smaller bases, CCSD(T) = {margin_small:.3f} eV")
 print(f"Margin without triples, CCSD = {margin_ccsd:.3f} eV")
+print(f"Margin at MP2 level, same bases = {margin_mp2:.3f} eV")
+print(f"Margin at MP2 level, triple-zeta bases = {margin_mp2_large:.3f} eV")
 print(f"Coulomb crossing distance = {crossing:.3f} nm")
 print(f"Ion-pair energy at 1 nm = {ion_pair_1nm:.3f} eV")
```

The mended program passes:

```
Random pairs tested: 300, neutral: 233
CCSD(T): Cd def2-svp with core potential, F aug-cc-pvdz
I(Cd) = 8.525 eV
A(Cd), unbound anion = 0.000 eV
Cd lowest empty HF level, diffuse basis = 0.0411 eV
I(F) = 17.115 eV
A(F) = 3.226 eV
Exact-rule margin I(Cd)-A(F) = 5.299 eV
Reverse margin I(F)-A(Cd) = 17.115 eV
chi(Cd) = 4.263 eV
chi(F) = 10.171 eV
eta(Cd) = 8.525 eV
eta(F) = 13.889 eV
Parabola: spurious transfer q* = 0.264 electrons
Parabola: spurious energy = -0.779 eV
Piecewise-linear energy at that q* = 1.397 eV
Parabola sag at half electron, Cd = -1.066 eV
Parabola sag at half electron, F = -1.736 eV
PBE with fractional spherical occupations, same bases
PBE I(Cd) = 9.087 eV
PBE A(F) = 3.929 eV
PBE Cd 5s level at q=0 = -5.654 eV
PBE F minority 2p level at q=0 = -10.244 eV
PBE sag at half electron, Cd = -0.875 eV
PBE sag at half electron, F = -1.484 eV
PBE transfer from level matching = 0.226 electrons
PBE transfer from total energies = 0.226 electrons
PBE common level at that transfer = -7.16 eV
PBE spurious energy = -0.515 eV
Neglected effects
Margin without triples, CCSD = 5.333 eV
Margin at MP2 level, same bases = 4.864 eV
Margin at MP2 level, triple-zeta bases = 4.838 eV
Coulomb crossing distance = 0.272 nm
Ion-pair energy at 1 nm = 3.859 eV
Coupling assumed = 0.10 eV
Transfer caused by that coupling = 3.56e-04 electrons
Temperature = 700 K
Thermal energy kT = 0.0603 eV
log10 of thermal ion-pair to neutral ratio = -38.6
Boltzmann factor of PBE spurious energy = 5.12e+03
verified
```
